\section*{Coupled-Perturbed Hartree-Fock Polarizability and the Static Response of Helium}

\section{Three numbers for one atom}

The helium atom has a static dipole polarizability of $0.997$ in Hartree atomic units if its Hartree-Fock orbital responds to the field while the electron-repulsion part of the Fock operator is frozen at its zero-field form. If the orbitals respond self-consistently, the value is $1.322$. The full non-relativistic Schr\"odinger equation with a fixed nucleus gives $1.383$. The first two numbers use the same orbitals and orbital energies, so their difference comes from the change of the Coulomb and exchange terms of the Fock operator as the occupied orbital is polarized. The theorem below combines these changes with the orbital-energy gaps in a matrix, $A+B$, whose inverse determines the polarizability. Hartree atomic units are used throughout; the unit of polarizability is $a_0^3$, with $a_0$ the Bohr radius.

\section{Setting and statement}

Consider $2n$ electrons in $n$ doubly occupied spatial orbitals. Indices $i,j,k$ denote occupied orbitals, $a,b$ virtual ones, and $p,q,r,s$ any orbital. The orbitals are expanded in a finite real basis that does not change with the field. An electron has charge $-1$, so a uniform field $\mathbf F$ adds $+\mathbf F\cdot\mathbf r$ to its one-electron Hamiltonian $h$. The nuclei are fixed; their energy in the field is linear in $\mathbf F$ and does not affect the polarizability. Write
\begin{equation}
(pq|rs)=\int\!\!\int \frac{\phi_p^*(1)\phi_q(1)\,\phi_r^*(2)\phi_s(2)}{r_{12}}\,d^3r_1\,d^3r_2 .
\end{equation}
The energy of the determinant, without nuclear terms, and its Fock matrix are
\begin{align}
E&=2\sum_i h_{ii}+\sum_{ij}\bigl[2(ii|jj)-(ij|ji)\bigr],\label{energy}\\
f_{pq}&=h_{pq}+\sum_j\bigl[2(pq|jj)-(pj|jq)\bigr],\label{fock}
\end{align}
where $h$ includes the field term when a field is present. At zero field the orbitals are real and canonical: $f_{pq}=\varepsilon_p\delta_{pq}$. The dipole matrix elements are $d^x_{ia}=\langle i|x|a\rangle$, and similarly for $y$ and $z$.

The polarizability is defined by
\begin{equation}
E(\mathbf F)=E_0-\boldsymbol\mu_0\cdot\mathbf F-\tfrac12\sum_{xy}\alpha_{xy}F_xF_y+\dots\label{def}
\end{equation}
In unrestricted space an electron can tunnel out of the atom in any static field. There $\alpha$ means the second-order coefficient of perturbation theory; in a finite basis, $E(\mathbf F)$ is an ordinary smooth function near zero field.

\paragraph{Theorem.} Define the real symmetric matrices
\begin{align}
A_{ia,jb}&=\delta_{ij}\delta_{ab}(\varepsilon_a-\varepsilon_i)+2(ia|jb)-(ij|ab),\label{A}\\
B_{ia,jb}&=2(ia|jb)-(ib|ja).\label{B}
\end{align}
If $A+B$ is invertible, the Hartree-Fock solution continues smoothly to small fields, its first-order orbital coefficients satisfy $(A+B)U^x=-d^x$, and
\begin{equation}
\alpha_{xy}=4\sum_{ia,jb}d^x_{ia}\bigl[(A+B)^{-1}\bigr]_{ia,jb}\,d^y_{jb}.\label{main}
\end{equation}

\section{Two lemmas}

\paragraph{Lemma 1 (energy gradient).} For orthonormal orbitals and a variation $\delta\phi_i=\sum_a\eta_{ia}\phi_a$,
\begin{equation}
\delta E=2\sum_{ia}\bigl(\eta_{ia}^*f_{ai}+\eta_{ia}f_{ia}\bigr).\label{gradient}
\end{equation}

\emph{Proof.} The one-electron part of (\ref{energy}) changes by $2\sum_{ia}\eta^*_{ia}h_{ai}$ plus the complex conjugate. The double sum in (\ref{energy}) is symmetric in its two indices, so varying both gives twice the result of varying one:
\begin{equation}
2\sum_{ia}\eta^*_{ia}\sum_j\bigl[2(ai|jj)-(aj|ji)\bigr]+\text{c.c.}
\end{equation}
The sum of the two parts contains $f_{ai}$ as defined in (\ref{fock}).

A stationary determinant therefore has $f_{ai}=0$. Mixing among the occupied orbitals needs no separate treatment. If $\delta\phi_i=\sum_jX_{ij}\phi_j$, orthonormality requires $X_{ij}+X_{ji}^*=0$. The density matrix changes by $2\sum_{ij}(X_{ij}+X^*_{ji})\phi_j\phi_i^*=0$, so these coefficients can be set to zero.

\paragraph{Lemma 2 (change of the Fock block).} Start from the canonical orbitals at zero field. Apply the field $F$ along $x$ and the first-order rotation
\begin{equation}
\delta\phi_i=\sum_aU_{ia}\phi_a,\qquad \delta\phi_a=-\sum_iU_{ia}^*\phi_i .\label{rotation}
\end{equation}
Then, to first order,
\begin{equation}
\delta f_{ai}=F\,d^x_{ia}+(AU+BU^*)_{ia}.\label{deltaf}
\end{equation}

\emph{Proof.} The second half of (\ref{rotation}) keeps virtual and occupied orbitals orthogonal, since $\langle\delta\phi_a|\phi_i\rangle+\langle\phi_a|\delta\phi_i\rangle=-U_{ia}+U_{ia}=0$. Three things change in $f_{ai}$.

First, the outer orbitals $a$ and $i$ change. Their contribution is
\begin{equation}
\sum_bU_{ib}f_{ab}-\sum_jU_{ja}f_{ji}=(\varepsilon_a-\varepsilon_i)U_{ia}.
\end{equation}
Second, the field adds $F\langle a|x|i\rangle=Fd^x_{ia}$, because the orbitals are real. Third, the occupied orbitals $\phi_j$ inside the Fock operator change. In $2(ai|jj)-(aj|ji)$ each $\phi_j$ occurs once without and once with complex conjugation. Varying these in turn gives
\begin{equation}
\sum_{jb}U_{jb}\bigl[2(ai|jb)-(ab|ji)\bigr]
+\sum_{jb}U^*_{jb}\bigl[2(ai|bj)-(aj|bi)\bigr].
\end{equation}
For real orbitals, the two functions in either charge cloud may be interchanged, and so may the two clouds. Thus $(ai|jb)=(ai|bj)=(ia|jb)$, $(ab|ji)=(ij|ab)$ and $(aj|bi)=(ib|ja)$. The terms in $U$, together with the orbital-energy term, form $AU$; those in $U^*$ form $BU^*$.

The separation has a direct meaning: $A$ collects the response to $U$, and $B$ the response to $U^*$. A static real field allows real $U$, and the two matrices then act through their sum.

\section{Proof of the theorem}

Parametrize nearby real determinants by numbers $\kappa_{ia}$. With the orbitals arranged as columns of $C$, set $C(t)=Ce^{tK}$, where $K_{ai}=\kappa_{ia}$, $K_{ia}=-\kappa_{ia}$ and the other blocks vanish. Then $C'(t)=C(t)K$, so at every $t$ the occupied orbitals change by $\sum_a\kappa_{ia}\phi_a(t)$. Lemma 1 gives, for real orbitals,
\begin{equation}
\frac{dE}{dt}=4\sum_{ia}\kappa_{ia}f_{ai}(t).\label{slope}
\end{equation}
Differentiate again at $t=0$ without a field and use Lemma 2 with $U=\kappa$:
\begin{equation}
\left.\frac{d^2E}{dt^2}\right|_0=4\,\kappa^T(A+B)\kappa .
\end{equation}
The derivative of (\ref{slope}) with respect to $F$ at $t=0$ is $4\kappa^Td^x$. Apart from the term $-\mu_0F$, the expansion through second order in $\kappa$ and $F$ jointly is therefore
\begin{equation}
E(\kappa,F)=E_0+4F\,\kappa^Td^x+2\,\kappa^T(A+B)\kappa .\label{quadratic}
\end{equation}
The Hessian with respect to $\kappa$ is $4(A+B)$. Since it is invertible, the implicit function theorem supplies a unique smooth stationary branch $\kappa(F)$ near zero. Setting the derivative of (\ref{quadratic}) to zero gives
\begin{equation}
4Fd^x+4(A+B)\kappa=0,\qquad \kappa=FU^x,\qquad (A+B)U^x=-d^x. \label{cphf}
\end{equation}
These are the coupled-perturbed Hartree-Fock equations. They also follow from setting (\ref{deltaf}) to zero: the occupied-virtual Fock block must vanish in the field.

On the stationary branch, the orbital change contributes nothing to $dE/dF$, and the basis itself is fixed. Only the explicit field dependence remains:
\begin{equation}
\frac{dE}{dF_y}=2\sum_i\langle i|y|i\rangle+\text{(nuclear constant)}=-\mu_y .
\end{equation}
By (\ref{def}), $\alpha_{yx}=d\mu_y/dF_x$ at zero field. Each occupied orbital has first-order change $F_x\sum_aU^x_{ia}\phi_a$, which enters once in the bra and once in the ket:
\begin{equation}
\alpha_{yx}=-2\sum_{ia}2U^x_{ia}d^y_{ia}=4(d^y)^T(A+B)^{-1}d^x .
\end{equation}
The matrix is symmetric, so this is (\ref{main}). One factor of two comes from double occupation and the other from bra and ket.

Substitution of (\ref{cphf}) into (\ref{quadratic}) gives the same result: the linear term contributes $-4F^2d^T(A+B)^{-1}d$ and the quadratic term $+2F^2d^T(A+B)^{-1}d$. Their sum is $-\tfrac12\alpha F^2$.

\paragraph{Remark (failure of the formula).} If $A+B$ is positive definite, the determinant is a strict local minimum among real closed-shell determinants, and the diagonal elements of $\alpha$ cannot be negative. As an eigenvalue approaches zero, $\alpha$ diverges if $d$ has a component along its eigenvector. If an eigenvalue is negative but none is zero, (\ref{main}) still describes the stationary branch, but that branch is not a minimum.

\section{Helium: one occupied orbital}

Let the occupied orbital be $\phi_1=\phi$, with energy $\varepsilon_1$, and set
\begin{equation}
\Delta_{ab}=\delta_{ab}(\varepsilon_a-\varepsilon_1),\quad J_{ab}=(11|ab),\quad K_{ab}=(1a|1b).
\end{equation}
Definitions (\ref{A}) and (\ref{B}) become $A=\Delta-J+2K$ and $B=K$, so
\begin{equation}
A+B=\Delta-J+3K .\label{hematrix}
\end{equation}
The Fock operator is $h+2J-K$. Hence $\Delta$ is the virtual block of $h+2J-K-\varepsilon_1$, and
\begin{equation}
A+B=h+J+2K-\varepsilon_1 \label{hartree}
\end{equation}
in that block. This has a simple origin. The occupied orbital obeys $(h+J)\phi=\varepsilon_1\phi$: each electron moves in the field of the other. When $\phi$ changes by $\chi$, the density of the other electron changes by $2\phi\chi$, and the resulting potential acting on $\phi$ gives $2K\chi$.

\paragraph{Lemma 3 (ordering).} If $M$ is positive definite, then
\begin{equation}
d^TM^{-1}d=\max_x\bigl(2x^Td-x^TMx\bigr).\label{variation}
\end{equation}
Adding a positive semidefinite matrix to $M$ cannot increase this quantity.

\emph{Proof.} Completing the square gives
\begin{equation}
2x^Td-x^TMx=d^TM^{-1}d-(x-M^{-1}d)^TM(x-M^{-1}d).
\end{equation}
The last term vanishes at $x=M^{-1}d$ and otherwise lowers the value. Adding a positive semidefinite matrix to $M$ lowers or preserves the bracket in (\ref{variation}) for every $x$, and hence its maximum.

Both $J$ and $K$ are positive semidefinite. For $\chi=\sum_ac_a\phi_a$, $c^TJc$ is the repulsion between the positive densities $\phi^2$ and $\chi^2$. The form $c^TKc$ is the Coulomb self-repulsion of $\rho=\phi\chi$, which in Fourier space is an integral of $4\pi|\tilde\rho(\mathbf k)|^2/k^2$ with a positive weight. Subtracting $J$ therefore raises $\alpha$ or leaves it unchanged, provided the matrix stays positive definite; adding $K$ lowers it or leaves it unchanged.

A canonical virtual orbital belongs to $h+2J-K$: it feels the Coulomb field of both electrons of the neutral atom and exchange with the one of its own spin. A promoted electron leaves only the electron of opposite spin behind and feels $h+J$. The terms $-J+K$ in (\ref{hematrix}) make this correction, which leaves two units of $K$. The term $2K$ in (\ref{hartree}) is the opposing potential of the induced density.

\paragraph{The limit without electron repulsion.} For nuclear charge $Z$ and $\phi\propto e^{-Zr}$, the response equation is $(h-\varepsilon_1)\chi=-z\phi$. Put $\chi=-(az+bzr)\phi$. Since $\nabla^2z=0$, $\nabla^2(zr)=4z/r$ and $\nabla\phi=-Z\phi\,\mathbf r/r$,
\begin{equation}
(h-\varepsilon_1)\chi=\left[(2b-Za)\frac zr-2Zbz\right]\phi .
\end{equation}
This equals $-z\phi$ for $b=1/(2Z)$ and $a=1/Z^2$. With $\langle z^2\rangle=1/Z^2$ and $\langle z^2r\rangle=5/(2Z^3)$,
\begin{equation}
\alpha=-4\langle\phi|z|\chi\rangle=4\left(\frac1{Z^4}+\frac5{4Z^4}\right)=\frac9{Z^4}.
\end{equation}
For $Z=2$ this is $0.5625$. The much larger helium values below belong to electrons that repel one another and are less tightly bound.

\section{Numerical evaluation}

The Hartree-Fock calculation used uncontracted Gaussians with exponents $0.08\times2.2^k$, $k=0,\dots,13$, for $s$ functions and $0.04\times2.2^k$, $k=0,\dots,8$, for $p$ functions. Counting three components per $p$ shell, there are $14+27=41$ functions. The energy is $-2.8617$ hartree and $\varepsilon_1=-0.9180$ hartree. In this basis the lowest eigenvalue of $A+B$ is $0.805$ hartree, so the matrix is positive definite; this eigenvalue is a property of the basis used and is not a basis-set limit. Solving the linear equations with successive terms included gives:

\begin{center}
\begin{tabular}{lc}
Response matrix & $\alpha$ / $a_0^3$\\
$\Delta$ & 0.9972\\
$\Delta-J$ & 1.5925\\
$A=\Delta-J+2K$ & 1.3982\\
$A+B=\Delta-J+3K$ & 1.3222
\end{tabular}
\end{center}

Taken in this order, the attraction term raises the value by $0.595$ and the three units of $K$ then lower it by $0.270$. Because $\alpha$ depends on the inverse of the matrix, these shares depend on the order: adding $3K$ to $\Delta$ first lowers the value by $0.110$, and $-J$ then raises it by $0.435$. The net increase over the uncoupled value is $0.325$. A coarser basis, with exponent ratio $3$, ten $s$ shells and seven $p$ shells starting at the same lowest exponents, gives $1.321$.

The definition (\ref{def}) can also be evaluated without $A$ and $B$. Self-consistent energies at $F=\pm0.003$ and $\pm0.006$ atomic units, together with the zero-field energy, give two estimates of $-d^2E/dF^2$ by central differences. Their combination $[4\alpha(0.003)-\alpha(0.006)]/3$ removes the error quadratic in the field and yields $1.322$.

\paragraph{An estimate by hand.} Restrict $x$ in (\ref{variation}) to multiples of $d$, with $v=d/|d|$. Maximizing $2s|d|-s^2v^T(A+B)v$ over the multiplier $s$ gives the lower bound
\begin{equation}
\alpha_1=\frac{4|d|^2}{v^T(A+B)v}\le\alpha_{\rm HF}. \label{one}
\end{equation}
For a field along $z$, $|d|^2=0.39495\,a_0^2$. The averages of $\Delta$, $J$ and $K$ over $v$ are $1.84080$, $0.68411$ and $0.10929$ hartree. Thus
\begin{align}
v^T(A+B)v&=1.84080-0.68411+3(0.10929)=1.4846,\\
\alpha_1&=\frac{4(0.39495)}{1.4846}=1.064 .
\end{align}
The denominator can be understood from (\ref{hartree}). In a complete basis $v$ represents $z\phi/|d|$, and
\begin{equation}
\langle z\phi|(h+J-\varepsilon_1)|z\phi\rangle=-\int z\phi\,\partial_z\phi\,d^3r=\tfrac12 .
\end{equation}
The first equality uses $(h+J-\varepsilon_1)\phi=0$ and $\nabla^2(z\phi)=z\nabla^2\phi+2\partial_z\phi$; the second is integration by parts. The denominator is then $1/(2|d|^2)+2v^TKv=1.2660+0.2186=1.4846$ hartree.

The bound reaches about $80$ per cent of the coupled value. It would be equal to it if $d$ were an eigenvector of $A+B$. Without repulsion the same estimate gives $8/Z^4$ instead of $9/Z^4$, because it omits the $zr\phi$ part of the response.

\paragraph{Several occupied orbitals.} In ethene the exchange integrals in $A$ and $B$ connect different occupied orbitals. Take a planar model geometry with CC distance $2.52\,a_0$, CH distance $2.05\,a_0$ and HCC angle $121.5^\circ$. RHF/6-31G has eight occupied orbitals and a response matrix of dimension $144$. Formula (\ref{main}) gives $7.19$, $19.75$ and $33.05\,a_0^3$ perpendicular to the plane, in the plane across the CC axis, and along that axis. Differentiating self-consistent dipoles at the field strengths used above gives the same values to these digits. They illustrate the equations in this small basis and are not basis-set limits.

\section{The exact helium value}

Let $H$ be the full two-electron Hamiltonian, $\Psi_0$ its ground state and $D=z_1+z_2$. Since $\langle\Psi_0|D|\Psi_0\rangle=0$, the first-order equation is $(H-E_0)\Psi_1=-D\Psi_0$. The second-order energy coefficient is $\langle\Psi_0|D|\Psi_1\rangle=-\alpha/2$, hence
\begin{equation}
\alpha=2\langle\Psi_0|D(H-E_0)^{-1}D|\Psi_0\rangle .
\end{equation}
The inverse acts on $D\Psi_0$, which is orthogonal to $\Psi_0$.

The ground state was expanded in exchange-symmetric combinations of $r_1^ar_2^br_{12}^c\,e^{-1.7(r_1+r_2)}$. The response had the form $z_1g(r_1,r_2,r_{12})+z_2g(r_2,r_1,r_{12})$, with $g$ expanded in the same kind of terms. Diagonalization for the ground state and a linear solve for the response, with $a+b+c\le4,5,6$, gave $\alpha=1.3838$, $1.3832$ and $1.3832$. The last energy was $-2.90372$ hartree. The energies are variational upper bounds. The polarizabilities, built on an approximate ground state, are not bounds in either direction; the last two agree at $1.383$.

\paragraph{Remark (what is missing).} The Hartree-Fock value is $1.322\,a_0^3=0.196$~\AA$^3$, and the exact value is $1.383\,a_0^3=0.205$~\AA$^3$. The difference of $0.061\,a_0^3$, or $4.4$ per cent of the exact value, is the correlation contribution: the Hamiltonian is the same, and one calculation is restricted to a single determinant. Enlarging the orbital basis cannot remove it.

The value from $A$ alone, $1.398$, lies closer to the exact result than the coupled value does. This does not make it a better Hartree-Fock polarizability, since it is not the second derivative of the Hartree-Fock energy.

Nor does the variational principle make $\alpha_{\rm HF}$ a lower bound to the exact $\alpha$. In a common finite basis, $E_{\rm HF}(F)\ge E_{\rm exact}(F)$, but at zero field the energies already differ by a positive amount. A small quadratic change of either sign preserves the inequality. The bound in (\ref{one}) concerns $\alpha_{\rm HF}$ alone.
